# Phase of 13.5 nm light reflected from a conformal multilayer bump: test program

```python
"""Result under test: raising a whole multilayer mirror by h (conformal bump)
multiplies its reflection amplitude, at a fixed plane, by exp(-2 i k h).
The phase change is 4 pi h / wavelength, nearly pi for 3.4 nm at 13.5 nm.
Symbols: k = 2 pi / wavelength (vacuum), z points out of the mask, z = 0 is
the flat surface, time factor exp(-i omega t), complex index n + i kappa.
Lengths in nm. Optical constants are rough typical values near 13.5 nm.
"""
import numpy as np
from scipy import constants

WAVELENGTH = 13.5
HEIGHT = 3.4
MO, SI, GLASS, VACUUM = 0.924 + 0.0064j, 0.999 + 0.0018j, 0.978 + 0.011j, 1.0 + 0j
T_MO, T_SI, PAIRS = 2.8, 4.2, 40
K = 2 * np.pi / WAVELENGTH
STACK = [(MO, T_MO), (SI, T_SI)] * PAIRS      # listed from bottom to top


def grid_reflection(lift, theta=0.0, dz=0.025):
    """March the 1D wave equation upward; return r referred to z = 0."""
    n_lift = int(round(lift / dz))
    n_mo, n_si = int(round(T_MO / dz)), int(round(T_SI / dz))
    n_stack = PAIRS * (n_mo + n_si)
    n_total = n_stack + int(round(10.0 / dz))
    pair = [MO**2] * n_mo + [SI**2] * n_si
    cells = [GLASS**2] * (n_lift + 1) + pair * PAIRS
    cells += [VACUUM**2] * (n_total + 2 - len(cells))
    cells = np.array(cells)
    node_eps = 0.5 * (cells[:-1] + cells[1:])
    q_squared = K**2 * (node_eps - np.sin(theta)**2)
    q_sub = K * np.sqrt(GLASS**2 - np.sin(theta)**2)
    below, here = np.exp(1j * q_sub * dz), 1.0 + 0j
    psi = [here]
    for factor in (2 - dz**2 * q_squared[:n_total]).tolist():
        below, here = here, factor * here - below
        psi.append(here)
    i2 = n_total
    i1 = n_total - int(round(3.4 / dz))
    z = (np.array([i1, i2]) - n_stack) * dz
    kz = K * np.cos(theta)
    waves = np.column_stack([np.exp(-1j * kz * z), np.exp(1j * kz * z)])
    down, up = np.linalg.solve(waves, np.array([psi[i1], psi[i2]]))
    return up / down


def layer_reflection(layers, theta=0.0):
    """Layer recursion; r referred to the top surface of the stack."""
    def normal_k(index):
        return K * np.sqrt(index**2 - np.sin(theta)**2 + 0j)
    r, q_low = 0j, normal_k(GLASS)
    for index, thickness in layers + [(VACUUM, 0.0)]:
        q_up = normal_k(index)
        fresnel = (q_up - q_low) / (q_up + q_low)
        r = (fresnel + r) / (1 + fresnel * r)
        r *= np.exp(2j * q_up * thickness)
        q_low = q_up
    return r


PERIOD = 400.0


def ridge_orders(height, fwhm, n_max=24):
    """2D wave solution for a conformal Gaussian ridge (field along ridge).
    Returns lateral wave numbers and reflected amplitudes at z = 0."""
    n_x = 256
    x = (np.arange(n_x) - n_x // 2) * PERIOD / n_x
    sigma = fwhm / np.sqrt(8 * np.log(2))
    profile = height * np.exp(-x**2 / (2 * sigma**2))
    slope = -x / sigma**2 * profile
    alpha = 2 * np.pi * np.arange(-n_max, n_max + 1) / PERIOD
    lateral = np.exp(1j * np.outer(x, alpha))
    project = lateral.conj().T / n_x

    def interface_matrices(index):
        beta = np.sqrt((K * index)**2 - alpha**2 + 0j)
        result = []
        for sign in (-1, 1):
            wave = lateral * np.exp(1j * sign * np.outer(profile, beta))
            normal = 1j * (sign * beta[None, :] - np.outer(slope, alpha)) * wave
            result += [project @ wave, project @ normal]
        return beta, result

    table = {m: interface_matrices(m) for m in (GLASS, MO, SI, VACUUM)}
    size = len(alpha)
    refl = np.zeros((size, size), complex)
    lower = GLASS
    for index, thickness in STACK + [(VACUUM, 0.0)]:
        value_d, deriv_d, value_u, deriv_u = table[lower][1]
        low_value = value_d + value_u @ refl
        low_deriv = deriv_d + deriv_u @ refl
        beta, (value_d, deriv_d, value_u, deriv_u) = table[index]
        system = np.block([[value_u, -low_value], [deriv_u, -low_deriv]])
        source = -np.vstack([value_d, deriv_d])
        refl = np.linalg.solve(system, source)[:size]
        step = np.exp(1j * beta * thickness)
        refl = step[:, None] * refl * step[None, :]
        lower = index
    return alpha, refl[:, n_max]


deg = np.degrees
phase = 4 * np.pi * HEIGHT / WAVELENGTH

# Phase law against the marched wave equation
r_grid = grid_reflection(0.0)
r_flat = layer_reflection(STACK)
assert abs(r_grid - r_flat) < 3e-3
for h in (0.85, 1.7, HEIGHT):
    ratio = grid_reflection(h) / r_grid
    assert abs(ratio - np.exp(-2j * K * h)) < 3e-4
grid_phase = np.angle(ratio) % (-2 * np.pi)
residual = np.cos(K * HEIGHT)**2
grid_residual = abs(1 + ratio)**2 / 4
assert abs(grid_residual / residual - 1) < 0.03
theta = np.radians(6.0)
ratio_6 = grid_reflection(HEIGHT, theta) / grid_reflection(0.0, theta)
phase_6 = phase * np.cos(theta)
assert abs(ratio_6 - np.exp(-1j * phase_6)) < 3e-4

# Silicon added on top, lattice not moved: almost no phase
r_cap = layer_reflection(STACK + [(SI, HEIGHT)]) * np.exp(-2j * K * HEIGHT)
cap_phase = np.angle(r_cap / r_flat)
assert abs(cap_phase) < 0.02

# Foreign seed (molybdenum as stand-in) under the raised stack
seed_phase = np.angle(layer_reflection([(MO, HEIGHT)] + STACK) / r_flat)
assert abs(seed_phase) < 0.01

# Bump 1 nm higher at the substrate than at the surface
EXTRA_BASE = 1.0
total_thickness = PAIRS * (T_MO + T_SI)
squeeze = 1 - EXTRA_BASE / total_thickness
squeezed = [(m, t * squeeze) for m, t in STACK]
r_squeezed = layer_reflection(squeezed)
squeeze_phase = np.angle(r_squeezed / r_flat)
assert abs(squeeze_phase) > np.radians(1.0)

# Two-dimensional ridges: flat limit, truncation, approach to the local law
_, flat_orders = ridge_orders(0.0, 80.0)
assert abs(flat_orders[24] - r_flat) < 1e-8
coarse = ridge_orders(HEIGHT, 80.0, 24)[1].sum()
fine = ridge_orders(HEIGHT, 80.0, 29)[1].sum()
assert abs(coarse - fine) < 1e-3
x_line = np.linspace(-PERIOD / 2, PERIOD / 2, 401)
widths = (40.0, 80.0, 120.0)
apex_shift, apex_modulus, rms_error = [], [], []
for fwhm in widths:
    alpha, orders = ridge_orders(HEIGHT, fwhm)
    field = np.exp(1j * np.outer(x_line, alpha)) @ orders / r_flat
    shape = HEIGHT * np.exp(-4 * np.log(2) * x_line**2 / fwhm**2)
    screen = np.exp(-2j * K * shape)
    apex = field[len(x_line) // 2]
    apex_shift.append(-np.angle(apex * np.exp(1j * phase)))
    apex_modulus.append(abs(apex))
    rms_error.append(np.sqrt(np.mean(abs(field - screen)**2)))
    if fwhm == 80.0:
        NA_WAFER, REDUCTION = 0.33, 4
        passed = abs(alpha) <= K * NA_WAFER / REDUCTION
        image = np.exp(1j * np.outer(x_line, alpha[passed])) @ orders[passed]
        intensity = abs(image / r_flat)**2
        n_passed = int(passed.sum())
assert rms_error[0] > rms_error[1] > rms_error[2]
assert abs(apex_shift[2]) < 0.12
assert intensity.min() < 0.8

energy = constants.h * constants.c / (WAVELENGTH * 1e-9) / constants.e
print(f"wavelength: {WAVELENGTH} nm; photon energy: {energy:.2f} eV")
print(f"bump height: {HEIGHT} nm; quarter wavelength: {WAVELENGTH/4:.3f} nm")
print(f"vacuum wave number k: {K:.5f} 1/nm")
print(f"vacuum path removed, 2h: {2*HEIGHT:.2f} nm")
for name, m in (("Mo", MO), ("Si", SI), ("substrate", GLASS)):
    print(f"rough index of {name}: n = {m.real:.4f}, kappa = {m.imag:.4f}")
print(f"bilayers: {PAIRS}; Mo {T_MO} nm, Si {T_SI} nm; total {total_thickness:.1f} nm")
print(f"flat mirror reflectance, layer recursion: {abs(r_flat)**2:.4f}")
print(f"flat mirror reflectance, marched equation: {abs(r_grid)**2:.4f}")
print(f"phase magnitude, formula: {phase:.4f} rad = {deg(phase):.2f} deg")
print(f"phase in units of pi: {phase/np.pi:.4f}")
print(f"phase magnitude, marched equation: {deg(abs(grid_phase)):.2f} deg")
print(f"excess over pi: {deg(phase-np.pi):.2f} deg")
print(f"residual intensity of equal amplitudes, formula: {residual:.3e}")
print(f"residual intensity, marched equation: {grid_residual:.3e}")
print(f"phase magnitude at 6 deg incidence: {deg(phase_6):.2f} deg")
print(f"phase magnitude change for 0.1 nm more height: {deg(2*K*0.1):.2f} deg")
print(f"phase magnitude change for 1% longer wavelength: {deg(phase/1.01-phase):.2f} deg")
print(f"signed phase, 3.4 nm Si added without lift: {deg(cap_phase):.3f} deg")
print(f"signed phase change from Mo seed below stack: {deg(seed_phase):.4f} deg")
print(f"extra height at base: {EXTRA_BASE} nm; bilayer squeeze: {100*(1-squeeze):.3f} %")
print(f"signed phase change from squeeze: {deg(squeeze_phase):.2f} deg")
print(f"phase magnitude with squeeze: {deg(phase-squeeze_phase):.2f} deg")
print(f"reflectance with squeeze: {abs(r_squeezed)**2:.4f}")
print(f"ridge repeat distance on mask: {PERIOD:.0f} nm")
for w, shift, modulus, err in zip(widths, apex_shift, apex_modulus, rms_error):
    print(f"ridge full width at half height {w:.0f} nm:")
    print(f"  phase magnitude at apex: {deg(phase+shift):.2f} deg")
    print(f"  relative amplitude at apex: {modulus:.3f}")
    print(f"  rms field error of local law: {err:.4f}")
print(f"image: wafer-side NA {NA_WAFER}, reduction {REDUCTION}, orders passed {n_passed}")
print(f"80 nm ridge, lowest image intensity / flat mirror: {intensity.min():.3f}")
print(f"80 nm ridge, image intensity at centre / flat: {intensity[200]:.3f}")
print("all assertions hold")
```

Running it gives:

```
wavelength: 13.5 nm; photon energy: 91.84 eV
bump height: 3.4 nm; quarter wavelength: 3.375 nm
vacuum wave number k: 0.46542 1/nm
vacuum path removed, 2h: 6.80 nm
rough index of Mo: n = 0.9240, kappa = 0.0064
rough index of Si: n = 0.9990, kappa = 0.0018
rough index of substrate: n = 0.9780, kappa = 0.0110
bilayers: 40; Mo 2.8 nm, Si 4.2 nm; total 280.0 nm
flat mirror reflectance, layer recursion: 0.6923
flat mirror reflectance, marched equation: 0.6922
phase magnitude, formula: 3.1649 rad = 181.33 deg
phase in units of pi: 1.0074
phase magnitude, marched equation: 181.33 deg
excess over pi: 1.33 deg
residual intensity of equal amplitudes, formula: 1.354e-04
residual intensity, marched equation: 1.354e-04
phase magnitude at 6 deg incidence: 180.34 deg
phase magnitude change for 0.1 nm more height: 5.33 deg
phase magnitude change for 1% longer wavelength: -1.80 deg
signed phase, 3.4 nm Si added without lift: -0.279 deg
signed phase change from Mo seed below stack: -0.0098 deg
extra height at base: 1.0 nm; bilayer squeeze: 0.357 %
signed phase change from squeeze: -9.10 deg
phase magnitude with squeeze: 190.44 deg
reflectance with squeeze: 0.7101
ridge repeat distance on mask: 400 nm
ridge full width at half height 40 nm:
  phase magnitude at apex: 180.03 deg
  relative amplitude at apex: 0.704
  rms field error of local law: 0.1960
ridge full width at half height 80 nm:
  phase magnitude at apex: 181.75 deg
  relative amplitude at apex: 0.879
  rms field error of local law: 0.0822
ridge full width at half height 120 nm:
  phase magnitude at apex: 181.66 deg
  relative amplitude at apex: 0.941
  rms field error of local law: 0.0435
image: wafer-side NA 0.33, reduction 4, orders passed 5
80 nm ridge, lowest image intensity / flat mirror: 0.215
80 nm ridge, image intensity at centre / flat: 0.857
all assertions hold
```
